# Momentum scattering and Rashba spin relaxation in a single-mode wire: a numerical check

```python
"""
RESULT UNDER TEST
Single-mode wire, H = hbar^2 k^2/(2m) - alpha k sigma_y + V(x,t), no magnetic field:
spin rotation depends only on net displacement, with angle q*dx, q = 2 m alpha/hbar^2.
Displacement-resolved spin is not relaxed by collisions, but uniform x,z spin decays
in the classical walk, where phase coherence between collisions is neglected.
Symbols: h2m = hbar^2/m (eV nm^2), alpha (eV nm), v speed (nm/ps),
tau momentum relaxation time (ps), D = v^2 tau, Omega = q v (rad/ps).
The velocity reverses at rate 1/(2 tau). Energies are in eV, lengths in nm, times in ps.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(12)
identity = np.eye(2, dtype=complex)
sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_y = np.array([[0, -1j], [1j, 0]])
sigma_z = np.diag([1.0, -1.0]).astype(complex)

# Model inputs, in the rough regime of a gated InAs wire
mass_ratio, alpha, fermi, spacing = 0.025, 0.010, 0.008, 0.015
mobility_cm2, temperature = 10000.0, 4.2
gap, contact, g_factor, stray_field = 0.4, 50.0, 10.0, 0.010
mass = mass_ratio * const.m_e
hbar = const.hbar / const.e * 1e12
h2m = const.hbar**2 / (mass * const.e) * 1e18
kT = const.k * temperature / const.e
q = 2 * alpha / h2m
length = np.pi / q
e_so = alpha**2 / (2 * h2m)
k0 = np.sqrt(2 * (fermi + e_so) / h2m)
v = h2m * k0 / hbar
tau = mobility_cm2 * 1e-4 * mass / const.e * 1e12
mfp = v * tau
D = v**2 * tau
Omega = 2 * alpha * k0 / hbar

# Symbolic check that a position-dependent spin rotation removes the coupling
x, a, h = sp.symbols("x alpha h", positive=True)
phi = sp.Matrix([sp.Function("f")(x), sp.Function("g")(x)])
potential = sp.Function("V")(x)
sy = sp.Matrix([[0, -sp.I], [sp.I, 0]])
U_sym = sp.eye(2) * sp.cos(a * x / h) + sp.I * sy * sp.sin(a * x / h)
psi_sym = U_sym * phi
left = -h / 2 * psi_sym.diff(x, 2) + sp.I * a * sy * psi_sym.diff(x) + potential * psi_sym
right = U_sym * (-h / 2 * phi.diff(x, 2) + (potential - a**2 / (2 * h)) * phi)
assert all(sp.simplify(sp.expand(term)) == 0 for term in (left - right))


def generator(energy, barrier, zeeman):
    """Spatial generator for the four-vector (spinor, its derivative)."""
    lower = 2 / h2m * ((barrier - energy) * identity + zeeman / 2 * sigma_z)
    return np.block([[np.zeros((2, 2)), identity],
                     [lower, 2j * alpha / h2m * sigma_y]])


def scatter(energy, barriers, zeeman=0.0):
    """Spinor transmission and reflection matrices from direct wave matching."""
    values, vectors = np.linalg.eig(generator(energy, 0.0, zeeman))
    speeds = []
    for j in range(4):
        spinor = vectors[:2, j] / np.linalg.norm(vectors[:2, j])
        vectors[:, j] /= np.linalg.norm(vectors[:2, j])
        k = (values[j] / 1j).real
        speeds.append((spinor.conj() @ (h2m * k * identity - alpha * sigma_y) @ spinor).real)
    speeds = np.array(speeds)
    forward, backward = vectors[:, speeds > 0], vectors[:, speeds < 0]
    assert forward.shape[1] == 2 and backward.shape[1] == 2
    transfer = np.eye(4, dtype=complex)
    for barrier in barriers:
        transfer = expm(generator(energy, barrier, zeeman) * length / len(barriers)) @ transfer
    solution = np.linalg.solve(np.hstack([-transfer @ backward, forward]), transfer @ forward)
    inverse = np.linalg.inv(forward[:2])
    return forward[:2] @ solution[2:] @ inverse, backward[:2] @ solution[:2] @ inverse


# Coherent disorder: same rotation in every wire; Zeeman control breaks it
U_length = expm(0.5j * q * length * sigma_y)
transmissions, exit_z, control_z = [], [], []
rotation_error = reflection_error = 0.0
for trial in range(30):
    barriers = rng.uniform(-0.010, 0.010, 40)
    energy = fermi + rng.uniform(-2, 2) * kT
    t_matrix, r_matrix = scatter(energy, barriers)
    amplitude = np.trace(U_length.conj().T @ t_matrix) / 2
    rotation_error = max(rotation_error, np.linalg.norm(t_matrix / amplitude - U_length))
    r_amplitude = np.trace(r_matrix) / 2
    reflection_error = max(reflection_error, np.linalg.norm(r_matrix - r_amplitude * identity))
    out = t_matrix[:, 0]
    transmission = np.vdot(out, out).real
    assert abs(transmission + np.linalg.norm(r_matrix[:, 0])**2 - 1) < 1e-7
    transmissions.append(transmission)
    exit_z.append((out.conj() @ sigma_z @ out).real / transmission)
    control = scatter(energy, barriers, zeeman=0.001)[0][:, 0]
    control_z.append((control.conj() @ sigma_z @ control).real / np.vdot(control, control).real)
assert rotation_error < 1e-6 and reflection_error < 1e-6
assert max(transmissions) / min(transmissions) > 2
assert np.ptp(control_z) > 0.1

# Driven potential: helix is conserved, total z spin is not
points, box = 512, 4 * np.pi / q
grid = (np.arange(points) - points // 2) * box / points
waves = 2 * np.pi * np.fft.fftfreq(points, box / points)
packet = np.exp(-grid**2 / (4 * 60.0**2) + 1j * k0 * grid)
packet /= np.linalg.norm(packet)
psi = np.array([packet, np.zeros(points, complex)])


def spin_sums(state):
    sz = abs(state[0])**2 - abs(state[1])**2
    sx = 2 * np.real(state[0].conj() * state[1])
    return np.sum(sz), np.sum(sz * np.cos(q * grid) - sx * np.sin(q * grid))


z_start, helix_start = spin_sums(psi)
step, steps = 0.001, 1000
kinetic = np.exp(-0.5j * h2m * waves**2 * step / hbar)
cosine, sine = np.cos(alpha * waves * step / hbar), np.sin(alpha * waves * step / hbar)
for n in range(steps):
    time = (n + 0.5) * step
    drive = 0.004 * np.cos(0.05 * grid - 9 * time) + 0.003 * np.sin(0.09 * grid + 5 * time)
    half = np.exp(-0.5j * drive * step / hbar)
    up, down = np.fft.fft(half * psi, axis=1)
    psi = half * np.fft.ifft(kinetic * np.array([cosine * up + sine * down,
                                                 cosine * down - sine * up]), axis=1)
z_end, helix_end = spin_sums(psi)
assert abs(helix_end - helix_start) < 1e-8
assert abs(z_end - z_start) > 0.3

# Uniform spin: displacement average against solution of the kinetic equation
root = np.sqrt(1 / (4 * tau**2) - Omega**2)
rate = 1 / (2 * tau) - root


def slow_rate(wavevector):
    detuning = 1j * (Omega - v * wavevector)
    flip = 1 / (2 * tau)
    matrix = np.array([[detuning - flip, flip], [flip, -detuning - flip]])
    return -np.max(np.linalg.eigvals(matrix).real)


assert abs(slow_rate(0) / rate - 1) < 1e-9
assert abs(slow_rate(q)) < 1e-9
t_end = 1 / rate
walkers = 50000
position = np.zeros(walkers)
direction = rng.choice([-1.0, 1.0], walkers)
remaining = np.full(walkers, t_end)
while np.any(remaining > 0):
    flight = np.minimum(rng.exponential(2 * tau, walkers), remaining)
    position += direction * v * flight
    remaining -= flight
    direction *= -1
uniform_mc = np.mean(np.cos(q * position))
uniform_theory = np.exp(-t_end / (2 * tau)) * (
    np.cosh(root * t_end) + np.sinh(root * t_end) / (2 * tau * root))
assert abs(uniform_mc - uniform_theory) < 0.02

# Reflecting injector, absorbing detector; precession is accumulated in time
carriers = 20000
place, heading = np.zeros(carriers), np.ones(carriers)
clock, angle = np.zeros(carriers), np.zeros(carriers)
active = np.arange(carriers)
while active.size:
    direction = heading[active]
    to_wall = np.where(direction > 0, length - place[active], place[active]) / v
    wait = rng.exponential(2 * tau, active.size)
    hit = wait >= to_wall
    flight = np.where(hit, to_wall, wait)
    clock[active] += flight
    angle[active] += direction * Omega * flight
    moved = place[active] + direction * v * flight
    place[active] = np.where(hit, np.where(direction > 0, length, 0.0), moved)
    heading[active] = -direction
    active = active[~(hit & (direction > 0))]
mean_time = length / v + length**2 / (2 * D)
assert abs(np.mean(clock) / mean_time - 1) < 0.03
assert np.max(abs(angle - q * length)) < 1e-8
arrival_polarization = abs(np.mean(np.exp(1j * angle)))
naive_polarization = np.mean(np.exp(-rate * clock))

# A closed square in two dimensions leaves a rotation
theta = q * mfp
Ux, Uy = expm(0.5j * theta * sigma_y), expm(-0.5j * theta * sigma_x)
loop = Uy.conj().T @ Ux.conj().T @ Uy @ Ux
half_cosine = np.trace(loop).real / 2
assert abs(half_cosine - (1 - 2 * np.sin(theta / 2)**4)) < 1e-12
loop_angle = 2 * np.arccos(half_cosine)
assert abs(loop_angle / theta**2 - 1) < 0.05

# Rashba mixing of harmonic transverse subbands
levels = 12
lowering = np.diag(np.sqrt(np.arange(1, levels)), 1)
width = np.sqrt(h2m / spacing)
ky = 1j * (lowering.T - lowering) / (np.sqrt(2) * width)
number = np.diag(np.arange(levels))
# Cyclic spin basis: sigma_y is diagonal and sigma_x has the Pauli-y matrix
parity = np.kron((-1.0)**np.arange(levels), [1, -1])


def band(k, sector):
    matrix = np.kron(h2m * k**2 / 2 * np.eye(levels) + spacing * number, identity)
    matrix = matrix + alpha * (np.kron(ky, sigma_y) - k * np.kron(np.eye(levels), sigma_z))
    keep = np.where(parity == sector)[0]
    return np.linalg.eigvalsh(matrix[np.ix_(keep, keep)])[0]


def mixed_q(energy):
    k_pair = [brentq(lambda k: band(k, s) - energy, 0.02, 0.15) for s in (1, -1)]
    return k_pair[0] - k_pair[1]


def nonparabolic_q(energy):
    def dispersion(k, s):
        return gap / 2 * (np.sqrt(1 + 2 * h2m * k**2 / gap) - 1) - s * alpha * k
    k_pair = [brentq(lambda k: dispersion(k, s) - energy, 0.02, 0.15) for s in (1, -1)]
    return k_pair[0] - k_pair[1]


low, high = fermi - 1.75 * kT, fermi + 1.75 * kT
mixing_shift = mixed_q(fermi) / q - 1
mixing_spread = abs(mixed_q(high) - mixed_q(low)) * length
nonparabolic_shift = nonparabolic_q(fermi) / q - 1
nonparabolic_spread = abs(nonparabolic_q(high) - nonparabolic_q(low)) * length
second_occupation = 1 / (np.exp((spacing - fermi) / kT) + 1)

# Finite contacts, stray field along y, and phase-averaged coherent transmission
samples = (np.arange(2000) + 0.5) / 2000 * contact - contact / 2
contact_factor = abs(np.mean(np.exp(1j * q * samples)))**2
assert abs(contact_factor - (np.sin(q * contact / 2) / (q * contact / 2))**2) < 1e-7
mu_B = const.physical_constants["Bohr magneton"][0]
larmor = g_factor * mu_B * stray_field / const.hbar * 1e-12
field_factor = abs(np.mean(np.exp(1j * larmor * clock)))
phases = np.arange(4000) * 2 * np.pi / 4000
T1, T2 = 0.6, 0.3
combined = T1 * T2 / abs(1 - np.sqrt((1 - T1) * (1 - T2)) * np.exp(1j * phases))**2
assert abs(np.mean(np.log(combined)) - np.log(T1 * T2)) < 1e-10
coherent_typical = np.exp(-length / (2 * mfp))

print(f"Effective mass: {mass_ratio:.3f} electron masses")
print(f"Rashba coefficient: {alpha*1e3:.1f} meV nm")
print(f"Fermi energy: {fermi*1e3:.1f} meV")
print(f"Subband spacing: {spacing*1e3:.1f} meV")
print(f"Mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"Temperature: {temperature:.1f} K; kT: {kT*1e3:.3f} meV")
print(f"hbar^2/m: {h2m:.4f} eV nm2")
print(f"Rotation wavevector q: {q:.6f} rad/nm")
print(f"Half-turn wire length: {length:.1f} nm = {length/1000:.4f} um")
print(f"Rashba energy shift: {e_so*1e3:.4f} meV")
print(f"Gauge-frame wavenumber: {k0:.5f} 1/nm")
print(f"Speed: {v:.1f} nm/ps")
print(f"Momentum relaxation time: {tau:.4f} ps")
print(f"Mean free path v*tau: {mfp:.2f} nm")
print(f"Diffusion coefficient: {D*0.01:.1f} cm2/s")
print(f"Precession rate: {Omega:.4f} rad/ps; Omega*tau: {Omega*tau:.4f}")
print(f"Coherent transmission range: {min(transmissions):.4f} to {max(transmissions):.4f}")
print(f"Exit z polarization range: {min(exit_z):.6f} to {max(exit_z):.6f}")
print(f"Control exit z, 1 meV Zeeman: {min(control_z):.3f} to {max(control_z):.3f}")
print(f"Driven packet total z spin: {z_start:.4f} to {z_end:.4f}")
print(f"Driven packet helix: {helix_start:.6f} to {helix_end:.6f}")
print(f"Uniform-spin slow rate: {rate:.4f} 1/ps; lifetime: {1/rate:.4f} ps")
print(f"Small-angle rate q^2 D: {q*q*D:.4f} 1/ps")
print(f"Uniform spin at {t_end:.3f} ps, walk: {uniform_mc:.4f}")
print(f"Uniform spin at {t_end:.3f} ps, formula: {uniform_theory:.4f}")
print(f"Mean arrival time, walk: {np.mean(clock):.3f} ps")
print(f"Mean arrival time, formula: {mean_time:.3f} ps")
print(f"Arrival times, 5% and 95%: {np.quantile(clock, .05):.2f}, {np.quantile(clock, .95):.2f} ps")
print(f"Polarization magnitude at detector: {arrival_polarization:.6f}")
print(f"Wrong time-decay estimate at detector: {naive_polarization:.4f}")
print(f"2D square-loop rotation, side v*tau: {np.degrees(loop_angle):.3f} degrees")
print(f"Subband mixing, change of q: {100*mixing_shift:.3f} %")
print(f"Subband mixing, thermal angle spread: {mixing_spread:.2e} rad")
print(f"Assumed rough band gap: {gap:.2f} eV")
print(f"Nonparabolicity at fixed alpha, change of q: {100*nonparabolic_shift:.2f} %")
print(f"Nonparabolicity at fixed alpha, thermal angle spread: {nonparabolic_spread:.4f} rad")
print(f"Thermal window for both spreads: {(high-low)*1e3:.3f} meV")
print(f"Occupation at second subband edge: {second_occupation:.2e}")
print(f"Two contacts of {contact:.0f} nm, polarization factor: {contact_factor:.4f}")
print(f"Stray field: {stray_field*1e3:.0f} mT; rough |g|: {g_factor:.0f}")
print(f"Stray-field mean extra angle: {larmor*np.mean(clock):.4f} rad")
print(f"Stray-field polarization factor: {field_factor:.5f}")
print(f"Collision broadening hbar/tau: {hbar/tau*1e3:.2f} meV")
print(f"Wavenumber times mean free path: {k0*mfp:.2f}")
print(f"Typical coherent transmission estimate: {coherent_typical:.5f}")
print("no test failed")
```

Output:

```
Effective mass: 0.025 electron masses
Rashba coefficient: 10.0 meV nm
Fermi energy: 8.0 meV
Subband spacing: 15.0 meV
Mobility: 10000 cm2/Vs
Temperature: 4.2 K; kT: 0.362 meV
hbar^2/m: 3.0480 eV nm2
Rotation wavevector q: 0.006562 rad/nm
Half-turn wire length: 478.8 nm = 0.4788 um
Rashba energy shift: 0.0164 meV
Gauge-frame wavenumber: 0.07253 1/nm
Speed: 335.9 nm/ps
Momentum relaxation time: 0.1421 ps
Mean free path v*tau: 47.74 nm
Diffusion coefficient: 160.3 cm2/s
Precession rate: 2.2038 rad/ps; Omega*tau: 0.3132
Coherent transmission range: 0.0015 to 0.9251
Exit z polarization range: -1.000000 to -1.000000
Control exit z, 1 meV Zeeman: -0.926 to 0.978
Driven packet total z spin: 1.0000 to 0.4260
Driven packet helix: 0.925426 to 0.925426
Uniform-spin slow rate: 0.7759 1/ps; lifetime: 1.2889 ps
Small-angle rate q^2 D: 0.6903 1/ps
Uniform spin at 1.289 ps, walk: 0.4201
Uniform spin at 1.289 ps, formula: 0.4199
Mean arrival time, walk: 8.537 ps
Mean arrival time, formula: 8.574 ps
Arrival times, 5% and 95%: 1.89, 22.15 ps
Polarization magnitude at detector: 1.000000
Wrong time-decay estimate at detector: 0.0452
2D square-loop rotation, side v*tau: 5.577 degrees
Subband mixing, change of q: -0.219 %
Subband mixing, thermal angle spread: 1.01e-05 rad
Assumed rough band gap: 0.40 eV
Nonparabolicity at fixed alpha, change of q: 4.02 %
Nonparabolicity at fixed alpha, thermal angle spread: 0.0199 rad
Thermal window for both spreads: 1.267 meV
Occupation at second subband edge: 3.98e-09
Two contacts of 50 nm, polarization factor: 0.9911
Stray field: 10 mT; rough |g|: 10
Stray-field mean extra angle: 0.0751 rad
Stray-field polarization factor: 0.99819
Collision broadening hbar/tau: 4.63 meV
Wavenumber times mean free path: 3.46
Typical coherent transmission estimate: 0.00664
no test failed
```
